# Transport and quantum lifetimes for distant random donors under strong screening: a numerical check

```python
"""
Result under test: for a two-dimensional electron gas and a distant plane of
uncorrelated charged donors, with strong screening,
    tau_t / tau_q -> (2 kF d)^2     when kF d >> 1 and qs d >> 1.
tau_t: transport lifetime (weight 1 - cos theta); tau_q: quantum lifetime.
kF: Fermi wave vector; d: donor-to-electron-sheet distance;
qs = m e^2/(2 pi eps hbar^2): screening wave vector; q = 2 kF sin(theta/2).
All internal quantities are SI unless a name says otherwise.
The example uses rough values typical of a GaAs/AlGaAs heterojunction.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded
from scipy.special import exp1

hbar, e, kB = const.hbar, const.e, const.k
pi = np.pi
nm = 1e-9

# ---- example inputs (rough typical values) ----
mass_ratio, eps_rel = 0.067, 13.0
n_el = 3e15            # electrons per m^2
n_don = 3e15           # donors per m^2
d = 40 * nm
temperature = 1.0      # K
m = mass_ratio * const.m_e
eps = eps_rel * const.epsilon_0
kF = np.sqrt(2 * pi * n_el)
EF = (hbar * kF)**2 / (2 * m)
dos = m / (pi * hbar**2)
qs = m * e**2 / (2 * pi * eps * hbar**2)

# ---- angular quadrature on geometric panels, resolving narrow peaks ----
nodes, weights = np.polynomial.legendre.leggauss(16)
edges = np.concatenate(([0.0], np.geomspace(1e-7, pi, 70)))
half = np.diff(edges) / 2
theta = (edges[:-1, None] + half[:, None] * (nodes + 1)).ravel()
w_theta = (half[:, None] * weights).ravel()
s_half = np.sin(theta / 2)
one_minus_cos = 2 * s_half**2


def rates(density_times_u2):
    """Quantum and transport rates (1/s) for n_i |U(q)|^2."""
    f = density_times_u2(2 * kF * s_half) * m / (pi * hbar**3)
    return np.sum(w_theta * f), np.sum(w_theta * f * one_minus_cos)


def donor_potential(q, dist=d):
    return e**2 / (2 * eps) * np.exp(-q * dist) / (q + qs)


def scaled_ratio(kd, qs_over_k=np.inf, structure=lambda q: 1.0):
    """tau_t/tau_q with wave vectors in units of kF."""
    q = 2 * s_half
    f = np.exp(-2 * q * kd) / (1 + q / qs_over_k)**2 * structure(q)
    return np.sum(w_theta * f) / np.sum(w_theta * f * one_minus_cos)


# ---- test: screened potential from a finite-difference Poisson solution ----
q_nm, h = 0.03, 0.05                       # 1/nm and nm
z_nm = np.arange(-10000, 10001) * h
band = np.zeros((3, z_nm.size))
band[0, 1:] = band[2, :-1] = 1 / h**2
band[1] = -2 / h**2 - q_nm**2
sheet = 10000
band[1, sheet] -= e**2 * dos / eps * nm / h
source = np.zeros(z_nm.size)
source[sheet + int(round(d / nm / h))] = -1 / h
phi = solve_banded((1, 1), band, source)[sheet] * nm * e**2 / eps
assert abs(phi / donor_potential(q_nm / nm) - 1) < 1e-3

# ---- test: static response equals the density of states up to 2 kF ----
grid = (np.arange(1200) + 0.5) / 1200 * 6 - 3
kx, ky = np.meshgrid(grid, grid, indexing="ij")


def static_response(q, t=0.02):
    """Response over density of states; energies in EF, momenta in kF."""
    e1 = (kx - q / 2)**2 + ky**2
    e2 = (kx + q / 2)**2 + ky**2
    f1 = 0.5 * (1 - np.tanh((e1 - 1) / (2 * t)))
    f2 = 0.5 * (1 - np.tanh((e2 - 1) / (2 * t)))
    return np.sum((f1 - f2) / (e2 - e1)) * (grid[1] - grid[0])**2 / pi


response_inside = static_response(1.0)
response_outside = static_response(2.5)
assert abs(response_inside - 1) < 1e-4
assert response_outside < 0.5              # constancy does fail past 2 kF

# ---- test: golden rule summed on a Cartesian momentum grid ----
full_rates = rates(lambda q: n_don * donor_potential(q)**2)
u = ((np.arange(2000) + 0.5) / 2000 * 2 - 1) * 1.05
ux, uy = np.meshgrid(u, u, indexing="ij")
radius = np.hypot(ux, uy)
width = 0.006
delta = np.exp(-(radius**2 - 1)**2 / (2 * width**2))
delta /= np.sqrt(2 * pi) * width * EF
integrand = delta * donor_potential(kF * np.hypot(ux - 1, uy))**2
prefactor = 2 * pi / hbar * n_don * (kF * (u[1] - u[0]) / (2 * pi))**2
grid_q = prefactor * np.sum(integrand)
grid_t = prefactor * np.sum(integrand * (1 - ux / radius))
# tolerance: finite width of the broadened energy delta function
assert abs(grid_q / full_rates[0] - 1) < 0.01
assert abs(grid_t / full_rates[1] - 1) < 0.01

# ---- test: transport lifetime from the linear Boltzmann equation ----
n_ang = 1200
ang = 2 * pi * np.arange(n_ang) / n_ang
q_pair = 2 * kF * np.abs(np.sin((ang[:, None] - ang[None, :]) / 2))
hop = n_don * donor_potential(q_pair)**2 * m / (2 * pi * hbar**3)
hop *= 2 * pi / n_ang
collision = np.diag(hop.sum(axis=1)) - hop
# a constant matrix removes the particle-conserving null vector
response = np.linalg.solve(collision + full_rates[0] / n_ang, np.cos(ang))
tau_boltzmann = 2 * np.mean(response * np.cos(ang))
assert abs(tau_boltzmann * full_rates[1] - 1) < 1e-3

# ---- test: strong-screening law and its large-angle corrections ----
for kd in (10.0, 20.0, 40.0):
    a = 4 * kd
    difference = scaled_ratio(kd) - (2 * kd)**2
    assert abs(difference + 1.25 + 24 / a**2) < 2e-3
assert abs(scaled_ratio(500.0) / 1000.0**2 - 1) < 1e-5

# ---- test: finite-screening factor, closed form and expansion ----


def screening_factor(x):
    ex = np.exp(x) * exp1(x)
    j0 = x - x**2 * ex
    j2 = x**2 * (1 + x - (2 * x + x**2) * ex)
    return 2 * j0 / j2


for x in (0.1, 1.0, 10.0, 100.0):
    kd = 2000.0
    numeric = scaled_ratio(kd, x / (2 * kd)) / (2 * kd)**2
    assert abs(numeric / screening_factor(x) - 1) < 1e-4
    assert numeric > 1
assert abs(screening_factor(100.0) - (1 + 0.04 - 6e-4)) < 60 / 100.0**3
# qs may be far below 2 kF as long as qs d is large
weak_qs = scaled_ratio(1000.0, 0.1) / 2000.0**2
assert abs(weak_qs - 1) < 0.03

# ---- test: limiting rates and mobility, in SI, at large distance ----
far = 2000 * nm
far_rates = rates(lambda q: n_don * (np.exp(-q * far) / dos)**2)
assert abs(far_rates[0] * 2 * m * kF * far / (pi * hbar * n_don) - 1) < 1e-3
far_mobility = e / (m * far_rates[1])
assert abs(far_mobility * pi * hbar * n_don / (8 * e * (kF * far)**3) - 1) < 1e-3

# ---- test: random donors, structure factor and rms potential ----
rng = np.random.default_rng(7)
box = 20 * d
q_test = 6 * 2 * pi / box
samples, power = [], []
for _ in range(8000):
    count = rng.poisson(n_don * box**2)
    xy = (rng.random((2, count)) - 0.5) * box
    r2 = xy[0]**2 + xy[1]**2
    samples.append(np.sum(d / (2 * pi * (r2 + d**2)**1.5)) / dos)
    power.append(abs(np.sum(np.exp(1j * q_test * xy[0])))**2)
structure_mc = np.mean(power) / (n_don * box**2)
rms_mc = np.std(samples)
rms_formula = EF * np.sqrt(n_don / n_el) / (2 * kF * d)
assert abs(structure_mc - 1) < 0.05        # statistical error near 1 percent
assert abs(rms_mc / rms_formula - 1) < 0.04

# ---- test: a structure factor linear in q gives one third of the law ----
linear_s = scaled_ratio(500.0, structure=lambda q: q) / 1000.0**2
assert abs(linear_s - 1 / 3) < 1e-4

# ---- finite electron-layer thickness: density b^3 z^2 exp(-b z)/2 ----
b = (33 * m * e**2 * n_el / (8 * eps * hbar**2))**(1 / 3)
step = 0.02
zz = (np.arange(1500) + 0.5) * step        # in units of 1/b
rho = 0.5 * zz**2 * np.exp(-zz)
pair = rho[:, None] * rho[None, :] * step**2
mean_min = np.sum(pair * np.minimum(zz[:, None], zz[None, :]))
# energy hbar^2 b^2/(8m) + e^2 n mean_min/(2 eps b) is stationary at b
slope_kin = hbar**2 * b / (4 * m)
slope_pot = e**2 * n_el * mean_min / (2 * eps * b**2)
assert abs(slope_pot / slope_kin - 1) < 2e-3


def layer_factor(t):
    """Electron-electron form factor, t = q/b."""
    return (8 + 9 * t + 3 * t**2) / (8 * (1 + t)**3)


direct = np.sum(pair * np.exp(-0.3 * np.abs(zz[:, None] - zz[None, :])))
assert abs(direct / layer_factor(0.3) - 1) < 1e-3
assert abs(np.sum(rho * np.exp(-0.3 * zz)) * step * 1.3**3 - 1) < 1e-3
centroid = 3 / b
spacer = d - centroid                      # donor plane to interface


def thick_potential(q):
    top = e**2 / (2 * eps) * np.exp(-q * spacer) / (1 + q / b)**3
    return top / (q + qs * layer_factor(q / b))


thick_rates = rates(lambda q: n_don * thick_potential(q)**2)

# ---- background impurities in a slab on both sides of the sheet ----
n_back = 1e20                              # per m^3
slab = 500 * nm


def background(q):
    seen = n_back * (1 - np.exp(-2 * q * slab)) / q
    return seen * donor_potential(q, 0.0)**2


back_rates = rates(background)
combined = (thick_rates[0] + back_rates[0]) / (thick_rates[1] + back_rates[1])

# ---- donor correlations frozen in at a rough temperature ----
t_freeze = 100.0
q0 = e**2 * n_don / (2 * eps * kB * t_freeze)
corr_rates = rates(lambda q: n_don * donor_potential(q)**2 * q / (q + q0))

# ---- acoustic phonons: unscreened equipartition deformation rate ----
deform_eV, rho_mass, sound = 8.0, 5300.0, 5200.0
piezo_field = 1.3e9                        # V/m
overlap = np.sum(rho**2) * step * b
phonon_rate = m * (deform_eV * e)**2 * kB * temperature * overlap
phonon_rate /= hbar**3 * rho_mass * sound**2
piezo_ratio = (piezo_field / (deform_eV * 2 * kF))**2

# ---- limiting values for the example ----
law = (2 * kF * d)**2
tau_q_law = 2 * m * kF * d / (pi * hbar * n_don)
tau_t_law = law * tau_q_law
full_ratio = full_rates[0] / full_rates[1]
ps, cm2 = 1e12, 1e4


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("mass / free electron mass", mass_ratio)
show("relative permittivity", eps_rel)
show("electron density", n_el / cm2, "cm^-2")
show("donor density", n_don / cm2, "cm^-2")
show("donor-sheet distance d", d / nm, "nm")
show("kF", kF * nm, "nm^-1")
show("Fermi energy", EF / e * 1e3, "meV")
show("qs", qs * nm, "nm^-1")
show("kF d", kF * d)
show("qs d", qs * d)
show("2 kF d", 2 * kF * d)
show("typical angle 1/(2 kF d)", np.degrees(1 / (2 * kF * d)), "degrees")
show("limiting ratio (2 kF d)^2", law)
show("limiting tau_q", tau_q_law * ps, "ps")
show("limiting tau_t", tau_t_law * ps, "ps")
show("limiting mobility", e * tau_t_law / m * cm2, "cm2/Vs")
show("strong screening, all angles, ratio", scaled_ratio(kF * d))
show("finite-screening factor G", screening_factor(2 * qs * d))
show("finite screening, all angles, ratio", full_ratio)
show("finite screening tau_q", ps / full_rates[0], "ps")
show("finite screening tau_t", ps / full_rates[1], "ps")
show("finite screening mobility", e / (m * full_rates[1]) * cm2, "cm2/Vs")
print("d (nm) | (2 kF d)^2 | finite-screening ratio | quotient")
for dist_nm in (10, 20, 40, 80, 160, 320, 1280):
    kd = kF * dist_nm * nm
    r = scaled_ratio(kd, qs / kF)
    print(f"{dist_nm} | {(2*kd)**2:.5g} | {r:.5g} | {r/(2*kd)**2:.4f}")
show("response/DOS at q = kF", response_inside, digits=5)
show("response/DOS at q = 2.5 kF", response_outside)
show("random-donor structure factor", structure_mc)
show("rms potential, formula", rms_formula / e * 1e3, "meV")
show("rms potential, random donors", rms_mc / e * 1e3, "meV")
show("rms potential / EF", rms_formula / EF)
show("limiting quantum mean free path", hbar*kF/m*tau_q_law/nm, "nm")
show("electron centroid from interface", centroid / nm, "nm")
show("donor-interface spacer at same d", spacer / nm, "nm")
show("law if spacer is mistaken for d", (2 * kF * spacer)**2)
show("finite-thickness ratio", thick_rates[0] / thick_rates[1])
show("background density", n_back / 1e6, "cm^-3")
show("background slab on each side", slab / nm, "nm")
show("background/donor quantum rate", back_rates[0] / full_rates[0])
show("background/donor transport rate", back_rates[1] / full_rates[1])
show("ratio with thickness and background", combined)
show("donor freezing temperature", t_freeze, "K")
show("correlated-donor ratio", corr_rates[0] / corr_rates[1])
show("correlated/random transport rate", corr_rates[1] / full_rates[1])
show("temperature of use", temperature, "K")
show("kT/EF at temperature of use", kB * temperature / EF)
show("kT/EF at 300 K", kB * 300 / EF)
show("deformation phonon/donor transport rate", phonon_rate/full_rates[1])
show("piezo/deformation coupling squared at 2 kF", piezo_ratio)
print("checks complete")
```

Printed output:

```
mass / free electron mass: 0.067
relative permittivity: 13
electron density: 3e+11 cm^-2
donor density: 3e+11 cm^-2
donor-sheet distance d: 40 nm
kF: 0.1373 nm^-1
Fermi energy: 10.72 meV
qs: 0.1948 nm^-1
kF d: 5.492
qs d: 7.791
2 kF d: 10.98
typical angle 1/(2 kF d): 5.217 degrees
limiting ratio (2 kF d)^2: 120.6
limiting tau_q: 0.6745 ps
limiting tau_t: 81.37 ps
limiting mobility: 2.136e+06 cm2/Vs
strong screening, all angles, ratio: 119.3
finite-screening factor G: 1.238
finite screening, all angles, ratio: 148.1
finite screening tau_q: 0.7553 ps
finite screening tau_t: 111.8 ps
finite screening mobility: 2.936e+06 cm2/Vs
d (nm) | (2 kF d)^2 | finite-screening ratio | quotient
10 | 7.5398 | 12.252 | 1.6250
20 | 30.159 | 42.275 | 1.4017
40 | 120.64 | 148.07 | 1.2274
80 | 482.55 | 540.69 | 1.1205
160 | 1930.2 | 2050.1 | 1.0621
320 | 7720.8 | 7964.4 | 1.0316
1280 | 1.2353e+05 | 1.2452e+05 | 1.0080
response/DOS at q = kF: 1
response/DOS at q = 2.5 kF: 0.4003
random-donor structure factor: 1.001
rms potential, formula: 0.9759 meV
rms potential, random donors: 0.9753 meV
rms potential / EF: 0.09105
limiting quantum mean free path: 160 nm
electron centroid from interface: 12.13 nm
donor-interface spacer at same d: 27.87 nm
law if spacer is mistaken for d: 58.58
finite-thickness ratio: 110.2
background density: 1e+14 cm^-3
background slab on each side: 500 nm
background/donor quantum rate: 0.01463
background/donor transport rate: 0.2186
ratio with thickness and background: 98.1
donor freezing temperature: 100 K
correlated-donor ratio: 52.82
correlated/random transport rate: 0.1194
temperature of use: 1 K
kT/EF at temperature of use: 0.008039
kT/EF at 300 K: 2.412
deformation phonon/donor transport rate: 0.04273
piezo/deformation coupling squared at 2 kF: 0.3502
checks complete
```
